# Why steps attract on a misfit-stressed film and repel without bulk stress: a program that tests the result

```python
# RESULT UNDER TEST
# Two parallel steps of height h, both up along x, a distance d >> h apart:
#   W(d) = K (s h)^2 ln(d) + K (Dx^2 + Dz^2) / d^2   (energy per step length)
#   K  = (1 - nu) / (pi mu), mu shear modulus, nu Poisson ratio, plane strain
#   s  = misfit stress of the film; s h = force monopole of a step
#   Dx = tangential force dipole, Dz = t h = normal force dipole,
#   t  = surface stress. Without misfit only the repulsive 1/d^2 term remains.
# These are the leading terms for |s| h << t: mixed terms of misfit and surface
# stress, which also fall off as 1/d^2 up to a logarithm, are left out.
# The main test relaxes a finite-element body with real steps; it uses neither
# the small-slope load nor the half-space Green function.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

# ---------- finite-element body, units: mu = h = s = t = 1 ----------
NU = 0.22
K_UNIT = (1 - NU) / np.pi
NX = 200                       # period in x, in step heights
FILM = 6                       # film thickness, in step heights
row_sizes = [1.0] * 20
while sum(row_sizes) < NX:
    row_sizes.append(row_sizes[-1] * 1.08)
row_sizes = np.array(row_sizes[::-1])      # from the clamped bottom upwards
NROWS = len(row_sizes)
BASE = NROWS - 2               # row index of the reference surface


def element(dz):
    """Stiffness and unit-sigma_xx load of a bilinear element, 1 by dz."""
    lam = 2 * NU / (1 - 2 * NU)
    stiff = np.array([[lam + 2, lam, 0], [lam, lam + 2, 0], [0, 0, 1.0]])
    matrix, load = np.zeros((8, 8)), np.zeros(8)
    points = (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3))
    for a in points:
        for c in points:
            dx_n = np.array([-(1 - c), 1 - c, c, -c])
            dz_n = np.array([-(1 - a), -a, a, 1 - a]) / dz
            b = np.zeros((3, 8))
            b[0, 0::2] = dx_n
            b[1, 1::2] = dz_n
            b[2, 0::2] = dz_n
            b[2, 1::2] = dx_n
            matrix += b.T @ stiff @ b * dz / 4
            load += b[0] * dz / 4
    return matrix, load


parts = [element(dz) for dz in row_sizes]
ROW_MATRIX = np.array([p[0] for p in parts])
ROW_LOAD = np.array([p[1] for p in parts])


def relax(positions, signs):
    """Relaxation energies (misfit stress, surface stress), the surface
    displacement u_x under misfit stress, and the mutual energies of loads
    at the first two steps: rows and columns are (surface stress, probe)."""
    columns = np.arange(NX)
    top = np.full(NX, BASE)
    for p, sgn in zip(positions, signs):
        top = top + sgn * (columns >= p)
    ii, jj = np.meshgrid(columns, np.arange(NROWS), indexing="ij")
    present = jj < top[:, None]
    ii, jj = ii[present], jj[present]
    right = (ii + 1) % NX
    nodes = np.stack([ii + NX * jj, right + NX * jj,
                      right + NX * (jj + 1), ii + NX * (jj + 1)], axis=1)
    dofs = np.empty((len(ii), 8), dtype=int)
    dofs[:, 0::2], dofs[:, 1::2] = 2 * nodes, 2 * nodes + 1
    size = 2 * NX * (NROWS + 1)
    rows = np.repeat(dofs, 8, axis=1).ravel()
    cols = np.tile(dofs, (1, 8)).ravel()
    matrix = coo_matrix((ROW_MATRIX[jj].ravel(), (rows, cols)),
                        shape=(size, size)).tocsc()
    loads = np.zeros((size, 6))
    in_film = jj >= BASE - FILM
    np.add.at(loads[:, 0], dofs[in_film].ravel(),
              ROW_LOAD[jj[in_film]].ravel())
    for i in range(NX):        # surface stress acts along the real outline
        loads[2 * ((i + 1) % NX + NX * top[i]), 1] += 1
        loads[2 * (i + NX * top[i]), 1] -= 1
        low, high = sorted((top[i - 1], top[i]))
        if high > low:
            loads[2 * (i + NX * high) + 1, 1] += 1
            loads[2 * (i + NX * low) + 1, 1] -= 1
    for which, p in enumerate(positions[:2]):
        before, after = top[p - 1], top[p]
        low, high = min(before, after), max(before, after)
        a = 2 + 2 * which      # surface stress of this step alone
        loads[2 * (p + NX * before), a] += 1
        loads[2 * (p + NX * after), a] -= 1
        loads[2 * (p + NX * high) + 1, a] += 1
        loads[2 * (p + NX * low) + 1, a] -= 1
        # probe: tangential dipole without torque, on the lower terrace
        start = p - 1 if after > before else p
        loads[2 * (start + 1 + NX * low), a + 1] += 1
        loads[2 * (start + NX * low), a + 1] -= 1
    free = np.flatnonzero(matrix.diagonal() > 0)
    free = free[free >= 2 * NX]            # bottom row is clamped
    solver = splu(matrix[free][:, free].tocsc(),
                  permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                  options=dict(SymmetricMode=True))
    answer = np.zeros((size, 6))
    answer[free] = -solver.solve(loads[free])
    energy = 0.5 * np.sum(loads[:, :2] * answer[:, :2], axis=0)
    mutual = loads[:, 2:4].T @ answer[:, 4:6]
    return energy, answer[2 * (columns + NX * top), 0], mutual


def layout(kind, d):
    if kind == "same":         # two steps up, far away two steps down
        a, b = NX // 4, 3 * NX // 4
        return ([a - d // 2, a + d // 2, b - d // 2, b + d // 2],
                [1, 1, -1, -1])
    return [NX // 2 - d // 2, NX // 2 + d // 2], [1, -1]


def inverse_square(d):
    """1/d^2 summed over the periodic images."""
    return (np.pi / NX / np.sin(np.pi * d / NX)) ** 2


def pair_sums(kind, d):
    """Periodic sums: signed logarithm, plain and signed inverse square."""
    pos, sgn = layout(kind, d)
    log_sum = plain = signed = 0.0
    for i in range(len(pos)):
        for j in range(i):
            distance = pos[i] - pos[j]
            both = sgn[i] * sgn[j]
            log_sum += both * np.log(2 * np.sin(np.pi * distance / NX))
            plain += inverse_square(distance)
            signed += both * inverse_square(distance)
    return np.array([log_sum, plain, signed])


def normal_part(mutual):
    """Mutual energy of the surface-stress loads without the tangential
    channel, which the probe dipoles measure and which factorizes."""
    return mutual[0, 0] - mutual[0, 1] * mutual[1, 0] / mutual[1, 1]


DISTANCES = (16, 24, 40)
body, shift, direct = {}, {}, {}
for kind in ("same", "opposite"):
    for d in DISTANCES:
        pos, sgn = layout(kind, d)
        e_plus, u_plus, m_plus = relax(pos, sgn)
        e_minus, u_minus, m_minus = relax(pos, [-q for q in sgn])
        body[kind, d] = (e_plus + e_minus) / 2     # odd orders in h cancel
        shift[kind, d] = (u_plus - u_minus) / 2    # even orders cancel
        direct[kind, d] = ((normal_part(m_plus) + normal_part(m_minus)) / 2
                           / (K_UNIT * inverse_square(d)))

# Logarithmic law; 5 % allows for (h/d)^2 terms and the mesh.
log_results = {}
for kind in ("same", "opposite"):
    for d in (16, 24):
        found = body[kind, d][0] - body[kind, 40][0]
        law = K_UNIT * (pair_sums(kind, d) - pair_sums(kind, 40))[0]
        log_results[kind, d] = (found, law)
        assert abs(found - law) < 0.05 * abs(law), (kind, d, found, law)
assert log_results["same", 16][0] < 0 < log_results["opposite", 16][0]

# Strain on both sides of an up step; 8 % for third order in h/x and the mesh.
pos, sgn = layout("opposite", 40)
strains = []
for x in (pos[0] + 12, pos[0] - 12):
    u = shift["opposite", 40]
    found = (u[x + 1] - u[x - 1]) / 2
    law = -K_UNIT * sum(q * np.pi / NX / np.tan(np.pi * (x - p) / NX)
                        for p, q in zip(pos, sgn))
    strains.append((found, law))
    assert abs(found - law) < 0.08 * abs(law), (x, found, law)
assert strains[0][0] < 0 < strains[1][0]

# Tangential dipoles on a flat surface: inverse-square energy, 5 % for mesh.
flat_ratio = {}
for d in (16, 40):
    mutual = relax(layout("opposite", d)[0], [0, 0])[2]
    flat_ratio[d] = mutual[1, 1] / (K_UNIT * inverse_square(d))
    assert abs(flat_ratio[d] - 1) < 0.05, (d, flat_ratio[d])

# Normal dipoles of real steps: Dz1 Dz2 = +1 (same) or -1 (opposite), at every
# separation and with nothing fitted; 10 % for (h/d)^2 terms and the mesh.
for (kind, d), value in direct.items():
    expected = 1 if kind == "same" else -1
    assert abs(value - expected) < 0.10, (kind, d, value)


# Total energies under surface stress alone, fitted as pure inverse squares.
def fitted_dipoles(near):
    system = np.array([K_UNIT * (pair_sums(k, near) - pair_sums(k, 40))[1:]
                       for k in ("same", "opposite")])
    target = np.array([body[k, near][1] - body[k, 40][1]
                       for k in ("same", "opposite")])
    return np.linalg.solve(system, target), target


fit_near, target = fitted_dipoles(16)
fit_far, target_far = fitted_dipoles(24)
assert target[0] > 0 and target_far[0] > 0   # closer same-sign steps cost
# Terms of higher order in h/d disturb this fit; they die out with d.
assert abs(fit_far[1] - 1) < abs(fit_near[1] - 1), (fit_near, fit_far)
# Energies predicted from the nearer fit. The disturbance of the
# fitted Dz^2 is of first order in h/d, about 30 % at d = 16 h; the predicted
# energies may be off by 20 % of the same-sign energy.
for n, kind in enumerate(("same", "opposite")):
    law = K_UNIT * ((pair_sums(kind, 24) - pair_sums(kind, 40))[1:]
                    @ fit_near)
    assert abs(target_far[n] - law) < 0.20 * target_far[0], (
        kind, target_far[n], law)
    if kind == "same":
        dipole_check = (target_far[n], law)


# ---------- surface response from decaying elastic waves ----------
def surface_response(c11, c33, c13, c44):
    """u_x per tangential and u_z per normal load at wave number 1."""
    mix = c13 + c44
    squares = np.roots([c33 * c44, -(c44**2 + c11 * c33 - mix**2),
                        c11 * c44]).astype(complex)
    decay = np.sqrt(squares)
    w = -1j * mix * decay / (c33 * decay**2 - c44)
    traction = np.array([c44 * (decay + 1j * w),
                         1j * c13 + c33 * decay * w])
    tangential = np.linalg.solve(traction, np.array([1, 0], complex))
    normal = np.linalg.solve(traction, np.array([0, 1], complex))
    return tangential.sum().real, (normal * w).sum().real


lame = 2 * NU / (1 - 2 * NU)
# A tiny change of c44 separates the double root of the isotropic case.
for value in surface_response(lame + 2, lame + 2, lame, 1 + 1e-6):
    assert abs(value - (1 - NU)) < 1e-3, value

# ---------- worked example: rough values for Si0.8Ge0.2 on Si(001) ----------
young, misfit, height = 140e9, 0.008, 0.27e-9
surface_stress, terrace, far = 1.0, 4.0, 20.0      # N/m, nm, nm
temperature, stiffness = 873.0, 0.3                # K, eV/nm
mu = young / (2 * (1 + NU))
biaxial = young / (1 - NU)
stress = -biaxial * misfit                         # film is compressed
monopole = stress * height
dipole_z = surface_stress * height
dipole_x = dipole_z                                # assumed equal size
K = (1 - NU) / (np.pi * mu)
A = K * monopole**2 / const.e * 1e-9                       # eV/nm
B = K * (dipole_x**2 + dipole_z**2) / const.e * 1e9        # eV nm
d_star = np.sqrt(2 * (dipole_x**2 + dipole_z**2)) / abs(monopole) * 1e9
numeric = minimize_scalar(lambda r: A * np.log(r) + B / r**2,
                          bounds=(0.2, 20), method="bounded",
                          options=dict(xatol=1e-8)).x
assert abs(numeric - d_star) < 1e-3 * d_star

kT = const.k * temperature / const.e


def thermal_pair(beta):
    """Mean separation (nm) of two wandering steps that cannot cross."""
    kinetic, dr = kT**2 / beta, 0.01
    r = dr * np.arange(1, 5001)
    potential = A * np.log(r) + B / r**2
    energy, psi = eigh_tridiagonal(
        2 * kinetic / dr**2 + potential,
        np.full(len(r) - 1, -kinetic / dr**2),
        select="i", select_range=(0, 0))
    weight = psi[:, 0] ** 2 / np.sum(psi[:, 0] ** 2)
    twice_kinetic = 2 * (energy[0] - weight @ potential)
    virial = A - 2 * B * (weight @ r**-2.0)
    assert abs(twice_kinetic - virial) < 0.02 * A, (twice_kinetic, virial)
    return weight @ r


mean_soft = thermal_pair(stiffness)
mean_stiff = thermal_pair(1.0)
# Direct transfer matrix of two fluctuating lines. Finite hops move the wall
# by about half a hop length, which is why 5 % is allowed.
dy, dr = 0.05, 0.04
r = dr * np.arange(1, 701)
hop = np.exp(-stiffness * (r[:, None] - r[None, :]) ** 2 / (4 * kT * dy))
half = np.exp(-(A * np.log(r) + B / r**2) * dy / (2 * kT))
vector = eigh(half[:, None] * hop * half[None, :],
              subset_by_index=[len(r) - 1, len(r) - 1])[1][:, 0]
mean_transfer = vector**2 @ r / np.sum(vector**2)
assert abs(mean_transfer - mean_soft) < 0.05 * mean_soft, (
    mean_transfer, mean_soft)

# Cubic silicon, rough constants in GPa, x along [110], z along [001]
c11, c12, c44 = 166.0, 64.0, 80.0
cubic_response = surface_response((c11 + c12 + 2 * c44) / 2, c11, c12, c44)[0]
cubic_biaxial = c11 + c12 - 2 * c12**2 / c11
A_cubic = (cubic_response * 1e-9 / np.pi
           * (cubic_biaxial * 1e9 * misfit * height) ** 2 / const.e * 1e-9)
germanium_biaxial, ge_fraction, relaxed = 140e9, 0.2, 0.2
softening = ge_fraction * (1 - germanium_biaxial / biaxial)
height_ratio = height * 1e9 / terrace
relief = (8 / np.pi * height_ratio * np.log(1 / height_ratio)) ** 2

print("TESTS ON THE STEPPED BODY (mu = h = s = t = 1)")
print(f"Poisson ratio: {NU}; period: {NX} h; film thickness: {FILM} h")
for (kind, d), (found, law) in log_results.items():
    print(f"misfit, {kind} sign, W({d}h)-W(40h): body {found:.4f},"
          f" log law {law:.4f}")
print(f"strain 12h onto upper terrace: body {strains[0][0]:.5f},"
      f" law {strains[0][1]:.5f}")
print(f"strain 12h onto lower terrace: body {strains[1][0]:.5f},"
      f" law {strains[1][1]:.5f}")
print(f"flat surface, tangential dipoles, energy over inverse-square law:"
      f" {flat_ratio[16]:.3f} at 16h, {flat_ratio[40]:.3f} at 40h")
for kind in ("same", "opposite"):
    print(f"Dz1 Dz2/(t h)^2, {kind} sign, at 16h, 24h, 40h: "
          + ", ".join(f"{direct[kind, d]:.3f}" for d in DISTANCES))
print(f"surface stress only, same sign, W(16h)-W(40h): {target[0]:.3e}")
print(f"surface stress only, opposite sign, W(16h)-W(40h): {target[1]:.3e}")
print(f"same sign, W(24h)-W(40h): body {dipole_check[0]:.3e},"
      f" from nearer fit {dipole_check[1]:.3e}")
print(f"pure inverse-square fit from 16h: Dx^2 {fit_near[0]:.2f},"
      f" Dz^2 {fit_near[1]:.2f}")
print(f"pure inverse-square fit from 24h: Dx^2 {fit_far[0]:.2f},"
      f" Dz^2 {fit_far[1]:.2f}")
print("EXAMPLE: INPUTS (rough)")
print(f"Young modulus: {young/1e9:.0f} GPa; misfit: {100*misfit:.1f} %")
print(f"step height: {height*1e9:.2f} nm; terrace width: {terrace:.1f} nm")
print(f"miscut angle: {np.degrees(np.arctan(height_ratio)):.1f} deg")
print(f"surface stress: {surface_stress:.1f} N/m")
print(f"temperature: {temperature:.0f} K; kT: {1e3*kT:.1f} meV")
print(f"step stiffness: {stiffness:.1f} eV/nm")
print("EXAMPLE: RESULTS")
print(f"shear modulus: {mu/1e9:.1f} GPa")
print(f"biaxial modulus: {biaxial/1e9:.1f} GPa")
print(f"film stress: {stress/1e9:.2f} GPa")
print(f"force monopole: {monopole:.3f} N/m")
print(f"each force dipole Dx, Dz: {dipole_z*1e9:.2f} nN")
print(f"K: {K*1e12:.2f} 1/TPa")
print(f"log coefficient A: {1e3*A:.2f} meV/nm = {A*const.e*1e9:.2e} J/m")
print(f"inverse-square coefficient B: {1e3*B:.2f} meV nm")
print(f"attractive force at {terrace:.0f} nm: {1e3*A/terrace:.3f} meV/nm^2")
print(f"repulsive force at {terrace:.0f} nm: {2e3*B/terrace**3:.3f} meV/nm^2")
print(f"crossover separation d*: {d_star:.2f} nm")
print(f"log energy gained, {far:.0f} to {terrace:.0f} nm:"
      f" {1e3*A*np.log(far/terrace):.2f} meV/nm")
print(f"dipole energy paid, {far:.0f} to {terrace:.0f} nm:"
      f" {1e3*B*(terrace**-2-far**-2):.3f} meV/nm")
print("EXAMPLE: NEGLECTED EFFECTS")
print(f"thermal mean pair separation: {mean_soft:.2f} nm")
print(f"same from transfer matrix: {mean_transfer:.2f} nm")
print(f"same with stiffness 1.0 eV/nm: {mean_stiff:.2f} nm")
print(f"(kT)^2/stiffness: {1e3*kT**2/stiffness:.1f} meV nm")
print(f"cubic constants c11, c12, c44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"A with cubic elasticity: {1e3*A_cubic:.2f} meV/nm")
print(f"Ge biaxial modulus (rough): {germanium_biaxial/1e9:.0f} GPa")
print(f"alloy softening of the film: {100*softening:.1f} %")
print(f"A left after {100*relaxed:.0f} % stress relaxation:"
      f" {100*(1-relaxed)**2:.0f} %")
print(f"stress-induced dipole scale |s|h^2 over t h:"
      f" {abs(stress)*height/surface_stress:.2f}")
print(f"(h/d)^2 at the terrace width: {height_ratio**2:.4f}")
print(f"squared relief estimate there, not an error bound: {relief:.2f}")
print("no test failed")
```

Output:

```
TESTS ON THE STEPPED BODY (mu = h = s = t = 1)
Poisson ratio: 0.22; period: 200 h; film thickness: 6 h
misfit, same sign, W(16h)-W(40h): body -0.5148, log law -0.5165
misfit, same sign, W(24h)-W(40h): body -0.3007, log law -0.3014
misfit, opposite sign, W(16h)-W(40h): body 0.2172, log law 0.2136
misfit, opposite sign, W(24h)-W(40h): body 0.1177, log law 0.1162
strain 12h onto upper terrace: body -0.02911, law -0.02873
strain 12h onto lower terrace: body 0.01722, law 0.01678
flat surface, tangential dipoles, energy over inverse-square law: 1.004 at 16h, 1.000 at 40h
Dz1 Dz2/(t h)^2, same sign, at 16h, 24h, 40h: 0.977, 0.989, 0.995
Dz1 Dz2/(t h)^2, opposite sign, at 16h, 24h, 40h: -1.018, -1.008, -1.002
surface stress only, same sign, W(16h)-W(40h): 4.697e-03
surface stress only, opposite sign, W(16h)-W(40h): 1.283e-03
same sign, W(24h)-W(40h): body 1.603e-03, from nearer fit 1.545e-03
pure inverse-square fit from 16h: Dx^2 2.26, Dz^2 0.68
pure inverse-square fit from 24h: Dx^2 2.27, Dz^2 0.77
EXAMPLE: INPUTS (rough)
Young modulus: 140 GPa; misfit: 0.8 %
step height: 0.27 nm; terrace width: 4.0 nm
miscut angle: 3.9 deg
surface stress: 1.0 N/m
temperature: 873 K; kT: 75.2 meV
step stiffness: 0.3 eV/nm
EXAMPLE: RESULTS
shear modulus: 57.4 GPa
biaxial modulus: 179.5 GPa
film stress: -1.44 GPa
force monopole: -0.388 N/m
each force dipole Dx, Dz: 0.27 nN
K: 4.33 1/TPa
log coefficient A: 4.06 meV/nm = 6.50e-13 J/m
inverse-square coefficient B: 3.94 meV nm
attractive force at 4 nm: 1.015 meV/nm^2
repulsive force at 4 nm: 0.123 meV/nm^2
crossover separation d*: 1.39 nm
log energy gained, 20 to 4 nm: 6.53 meV/nm
dipole energy paid, 20 to 4 nm: 0.236 meV/nm
EXAMPLE: NEGLECTED EFFECTS
thermal mean pair separation: 4.78 nm
same from transfer matrix: 4.75 nm
same with stiffness 1.0 eV/nm: 3.11 nm
(kT)^2/stiffness: 18.9 meV nm
cubic constants c11, c12, c44: 166, 64, 80 GPa
A with cubic elasticity: 3.33 meV/nm
Ge biaxial modulus (rough): 140 GPa
alloy softening of the film: 4.4 %
A left after 20 % stress relaxation: 64 %
stress-induced dipole scale |s|h^2 over t h: 0.39
(h/d)^2 at the terrace width: 0.0046
squared relief estimate there, not an error bound: 0.21
no test failed
```
